\textbf{Question.} A chaotic cavity with spin-orbit coupling has four equal leads. A voltage $V$ drives charge from lead 1 to lead 2. Leads 3 and 4 are transverse and carry no charge current. Find the mean and the variance of the spin Hall conductance for many channels, and compare the result with a Rashba tight-binding cross.

\section*{1. Premises and conventions}

\begin{itemize}
\item Transport is coherent, at zero temperature and in linear response. Carriers have charge $e$.
\item Each lead has $N$ orbital channels, each with two spin states $s=\pm1$ along $z$. The total number of channels is $D=8N$. The leads have no spin-orbit coupling, so the spin current in them is well defined.
\item The scattering matrix $S$ (outgoing index first) belongs to the circular symplectic ensemble, $S=\Sigma_yU^T\Sigma_yU$, with $\Sigma_y=1\otimes\sigma_y$ and $U$ Haar-distributed in $U(D)$.
\item Currents count positive when they flow from a lead into the cavity. The voltages are $V_1=V/2$ and $V_2=-V/2$ with $V>0$, while $V_3,V_4$ follow from $I_3=I_4=0$.
\item The spin Hall conductance is $G_{sH}=J_3^z/V$, where $J_3^z$ is the current of $z$ spin in lead 3.
\end{itemize}

\section*{2. An antisymmetric form of the ensemble}

Let $J=1\otimes i\sigma_y$, a real matrix with $J^T=-J$, and define $A=SJ$. Since $\Sigma_y=-iJ$,
\begin{equation}
A=-JU^TJUJ=(UJ)^TJ(UJ)=OJO^T,\qquad O=(UJ)^T .
\end{equation}
Haar measure is invariant under multiplication by a fixed unitary matrix and under transposition, so $O$ is Haar-distributed too. Hence $A$ is unitary and antisymmetric, and for every fixed unitary $W_0$ the matrices $A$ and $W_0AW_0^T$ have the same distribution.

Let $P_j$ project on lead $j$. As $J$ commutes with $P_j$, we have $SP_jS^\dagger=AP_jA^\dagger$. The transmission sums are therefore
\begin{equation}
T_{ij}=\sum_{\alpha\in i,\,\beta\in j}|A_{\alpha\beta}|^2,\qquad
T^z_{ij}=\sum_{\alpha\in i,\,\beta\in j}s_\alpha|A_{\alpha\beta}|^2 ,
\end{equation}
with $s_\alpha=\pm1$ the spin of the outgoing state $\alpha$. For $i=j$ these sums describe reflection. Unitarity gives $\sum_jT_{ij}=2N$ and $\sum_jT^z_{ij}=0$, and antisymmetry gives $T_{ij}=T_{ji}$.

\section*{3. Currents and mean value}

In lead $i$, the particle current in spin state $s$ is $e/h$ times $NV_i$, minus the transmitted and reflected part. Weighting the two spin states with $e$ gives the charge current, and weighting them with $s\hbar/2$ gives the spin current:
\begin{align}
I_i&=\frac{e^2}{h}\Big[2NV_i-\sum_jT_{ij}V_j\Big],\\
J_i^z&=-\frac{e}{4\pi}\sum_jT^z_{ij}V_j .
\end{align}
The incoming term cancels in $J^z_i$ because both spin states are equally filled, and the prefactor is $(\hbar/2)(e/h)=e/4\pi$. By the two unitarity sums, a common shift of all voltages changes neither current.

\textbf{The mean vanishes for every $N$.} Let $W_0$ exchange the two spin states in every channel of lead 3. It leaves all $T_{ij}$ unchanged, and thus also $V_3$ and $V_4$. It reverses the sign of every $T^z_{3j}$, including $j=3$, where the columns are summed over both spins. Thus $G_{sH}$ and $-G_{sH}$ have the same distribution, and
\begin{equation}
\langle G_{sH}\rangle=0 .
\end{equation}

\section*{4. The floating voltages}

Write $\Delta_i=T_{i1}-T_{i2}$. With $2N=\sum_jT_{3j}$ the condition $I_3=0$ becomes
\begin{equation}
(T_{31}+T_{32})V_3+T_{34}(V_3-V_4)=\tfrac12V\Delta_3 ,
\end{equation}
and $I_4=0$ gives the same equation with 3 and 4 exchanged. Suppose $|V_3|\ge|V_4|$. Multiplied by the sign of $V_3$, the second term on the left is not negative, so $(T_{31}+T_{32})|V_3|\le\frac12V|\Delta_3|$. The other case is analogous. Hence
\begin{equation}
\max(|V_3|,|V_4|)\le\frac V2\max_{i=3,4}\frac{|\Delta_i|}{T_{i1}+T_{i2}}\le\frac V2 .
\end{equation}
The denominators are positive with probability one, because they vanish only on a set of Haar measure zero.

To show that these voltages drop out at large $N$, use concentration of Haar measure on $U(D)$: if a real function $F(O)$ changes by at most $L$ times the Hilbert--Schmidt distance of its arguments, then
\begin{equation}
\mathrm{Prob}\big(|F-\langle F\rangle|\ge t\big)\le2e^{-cDt^2/L^2}
\end{equation}
with a positive constant $c$ independent of $D$. Take $F=\mathrm{Tr}(XAYA^\dagger)$ with Hermitian $X,Y$ of operator norm at most one. From $A=OJO^T$,
\begin{equation}
\|A-A'\|\le2\|O-O'\|,\qquad |F-F'|\le2\sqrt D\,\|A-A'\| .
\end{equation}
So $L=4\sqrt D$ is sufficient, and $D$ cancels in the exponent. All centred moments of such an $F$ are bounded independently of $N$.

The quantities $\Delta_i$, $T^z_{ij}$ and $T_{i1}+T_{i2}$ are all of this type. The means of $\Delta_3$ and $\Delta_4$ vanish by exchange of leads 1 and 2, and those of $T^z_{3j}$ by the spin exchange of Section 3. Each row of $A$ has $D-1$ equivalent off-diagonal elements, so $\langle|A_{\alpha\beta}|^2\rangle=1/(D-1)$ for $\alpha\neq\beta$, and
\begin{equation}
\langle T_{i1}+T_{i2}\rangle=\frac{8N^2}{8N-1}>N .
\end{equation}
Split the spin Hall conductance as
\begin{equation}
G_{sH}=-\frac e{4\pi}\Big(\frac W2+R\Big),\quad W=T^z_{31}-T^z_{32},\quad R=\frac{T^z_{33}V_3+T^z_{34}V_4}{V}.
\end{equation}
Consider two cases.
\begin{itemize}
\item If $T_{i1}+T_{i2}\ge N/2$ for $i=3,4$, then $|R|\le(|T^z_{33}|+|T^z_{34}|)\max_i|\Delta_i|/N$. The contribution to $\langle R^2\rangle$ is of order $N^{-2}$, because the moments in the numerator are bounded.
\item Otherwise one sum deviates from its mean by more than $N/2$. The probability of this is at most $4e^{-c'N^2}$ with a constant $c'>0$. Since $|T^z_{3j}|\le T_{3j}$ and $|V_j|\le V/2$, here $|R|\le N$, and the contribution is at most $4N^2e^{-c'N^2}$.
\end{itemize}
Thus $\langle R^2\rangle=O(N^{-2})$. As $\langle W^2\rangle$ is bounded, the Cauchy--Schwarz inequality gives $\langle WR\rangle=O(N^{-1})$, and
\begin{equation}
\mathrm{var}\,G_{sH}=\Big(\frac e{4\pi}\Big)^2\Big[\frac{\langle W^2\rangle}4+O(N^{-1})\Big].
\end{equation}

\section*{5. Fourth moments of the ensemble}

For four different indices 1, 2, 3, 4 of $A$, which here label single states, define
\begin{equation}
p=\langle|A_{12}|^4\rangle,\quad q=\langle|A_{12}|^2|A_{13}|^2\rangle,\quad r=\langle|A_{12}|^2|A_{34}|^2\rangle .
\end{equation}
Permutation matrices $W_0$ show that the values do not depend on which indices are chosen. Three relations fix them.

\textbf{(i) Rotation.} A unitary $W_0$ that mixes states 2 and 3 can replace $A_{12}$ by $(A_{12}+e^{i\theta}A_{13})/\sqrt2$. The fourth moment $p$ is unchanged for every $\theta$. Averaging over $\theta$ removes all terms with an unbalanced phase:
\begin{equation}
p=\tfrac14\big\langle|A_{12}|^4+|A_{13}|^4+4|A_{12}|^2|A_{13}|^2\big\rangle=\tfrac14(2p+4q),
\end{equation}
so $p=2q$.

\textbf{(ii) A row with one of its own elements.} Multiply $\sum_\beta|A_{1\beta}|^2=1$ by $|A_{12}|^2$ and average:
\begin{equation}
p+(D-2)q=\frac1{D-1}.
\end{equation}

\textbf{(iii) A row with an element outside it.} Multiply the same sum by $|A_{34}|^2$. The terms $\beta=3$ and $\beta=4$ share one index with $A_{34}$ and give $q$ each. The term $\beta=1$ is zero, and the remaining $D-3$ terms give $r$:
\begin{equation}
2q+(D-3)r=\frac1{D-1}.
\end{equation}
The solution is
\begin{equation}
q=\frac1{D(D-1)},\quad p=\frac2{D(D-1)},\quad r=\frac{D-2}{D(D-1)(D-3)} .
\end{equation}

\section*{6. The variance}

Let $\epsilon_\beta=+1$ in lead 1 and $-1$ in lead 2. Then
\begin{equation}
W=\sum_{\alpha\in3}\ \sum_{\beta\in1,2}s_\alpha\epsilon_\beta|A_{\alpha\beta}|^2 .
\end{equation}
There are $2N$ values of $\alpha$ and $4N$ values of $\beta$, and the two index sets are disjoint. Both signs sum to zero, so
\begin{equation}
\sum_{\alpha\ne\alpha'}s_\alpha s_{\alpha'}=-2N,\qquad
\sum_{\beta\ne\beta'}\epsilon_\beta\epsilon_{\beta'}=-4N .
\end{equation}
The square of $W$ has four groups of terms:
\begin{center}
\begin{tabular}{lll}
indices & moment & sum of signs\\
$\alpha=\alpha'$, $\beta=\beta'$ & $p$ & $+8N^2$\\
$\alpha=\alpha'$, $\beta\ne\beta'$ & $q$ & $-8N^2$\\
$\alpha\ne\alpha'$, $\beta=\beta'$ & $q$ & $-8N^2$\\
$\alpha\ne\alpha'$, $\beta\ne\beta'$ & $r$ & $+8N^2$
\end{tabular}
\end{center}
Because $p=2q$, the first three groups cancel:
\begin{equation}
\langle W^2\rangle=8N^2(p-2q+r)=8N^2r=\frac{2N(4N-1)}{(8N-1)(8N-3)} .
\end{equation}
If the transverse leads are grounded, $V_3=V_4=0$, then $R=0$, and the variance in units of $(e/4\pi)^2$ is, for every $N$,
\begin{equation}
v_N=\frac{\langle W^2\rangle}4=\frac{N(4N-1)}{2(8N-1)(8N-3)} .
\end{equation}
For floating transverse leads, Section 4 shows that the same limit is reached as $N\to\infty$:
\begin{equation}
\boxed{\ \langle G_{sH}\rangle=0,\qquad \mathrm{var}\,G_{sH}\to\frac1{32}\Big(\frac e{4\pi}\Big)^2\ }
\end{equation}
The root-mean-square value is 0.177 $e/4\pi$. The limit contains neither the size of the cavity nor the strength of the spin-orbit coupling. This is the universality of the result within the stated premises.

\section*{7. Illustration: a Rashba tight-binding cross}

\textbf{Model.} The cavity is a square of $6\times6$ sites $(x,y)$ with $x,y=0,\dots,5$. All its parameters are assumed, and energies are in units of the hopping $t$. Replacing the momenta in $\alpha_R(k_y\sigma_x-k_x\sigma_y)$ by central differences on a lattice of spacing $a$ gives
\begin{equation}
H=-(h_x+h_y)+\lambda(\kappa_y\sigma_x-\kappa_x\sigma_y)+u,\qquad \lambda=\frac{\alpha_R}{2at}.
\end{equation}
Here $h$ has elements 1 between neighbours along the given axis. The matrix $\kappa$ has elements $-i$ from a site to its lower neighbour (row $n$, column $n+1$) and $+i$ in the transposed places. The assumed Rashba parameter is $\lambda=0.5$. The site potential, equal for both spins, is
\begin{equation}
u=u_0\cos(\omega k^2),\qquad k=6x+y+1+6^2(m-1),
\end{equation}
with assumed amplitude $u_0=1.0$ and phase factor $\omega=2.4$. The label $m=1,\dots,6$ gives six different potentials.

Each lead is a bundle of decoupled chains, in assumed number $N=2$, with hopping $-t$, attached to the two middle sites of one edge. Leads 1 and 2 sit at $x=0$ and $x=5$, leads 3 and 4 at $y=0$ and $y=5$. At energy zero the surface Green function $g$ of a chain obeys $g=1/(0-g)$, whose retarded solution is $g=-i$. Each attached site thus has self-energy $-i$ and level width 2. With $Q$ the matrix that selects the attached states, the Fisher--Lee relation reads
\begin{equation}
S=-1+2i\,Q^T\big(-H+iQQ^T\big)^{-1}Q .
\end{equation}
The Hamiltonian is invariant under time reversal, so $SJ$ is antisymmetric, as in Section 2.

\textbf{Evaluation.} For each potential, $S$ gives all $T_{ij}$ and $T^z_{ij}$. The two conditions $I_3=I_4=0$ are solved for $V_3$ and $V_4$, and the spin current follows from Section 3. Exchange of leads 3 and 4 is a permutation $W_0$, so the random-matrix variance is the same for $J_4^z/V$. The six potentials therefore supply twelve values. Their root mean squares, in units of $e/4\pi$, are:
\begin{center}
\begin{tabular}{lll}
transverse leads & cross & random matrix\\
grounded & 0.157 & 0.189 \ ($N=2$)\\
floating & 0.155 & 0.177 \ ($N\to\infty$)
\end{tabular}
\end{center}
For floating leads, the ratio of the cross to the limiting random-matrix value is 0.876.

The grounded row compares both sides at the same $N$. Its mean square differs from $v_2$ by the relative amount −0.314. As a yardstick, the mean square of twelve independent Gaussian variables with mean zero has a relative standard deviation of $\sqrt{2/12}=0.408$. In units of this yardstick the difference is −0.770.